# Plug flow minimizes unreacted precursor at fixed mean residence time: verification in Python

```python
"""
Result under test: for first-order decomposition with one rate constant k,
the unreacted fraction U = integral E(t) exp(-k t) dt of any residence-time
distribution E with mean tau satisfies U >= exp(-k tau); plug flow attains it.
Da = k tau. Closed inlet and outlet, no fully stagnant part: tau = volume / volume flow.
Example: dilute trimethylgallium in hydrogen in a hot-wall tube.
Lengths are in cm and times in s unless a name says otherwise.
Kinetic and transport inputs are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, linprog
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import expn
from scipy.stats import gamma

# ---------- example inputs ----------
temperature = 900.0          # K
inlet_temperature = 300.0    # K, used only for the heat-up estimate
pressure_torr = 76.0
feed_slm = 2.0               # standard litres per minute (273.15 K, 1 atm)
radius, length = 2.0, 20.0
prefactor = 3.0e15           # 1/s
activation_ev = 2.6
diffusivity = 25.0           # cm2/s, precursor in hot hydrogen
heat_diffusivity = 100.0     # cm2/s, hot hydrogen
viscosity = 2.0e-5           # Pa s, hot hydrogen
precursor_mass = 0.1148      # kg/mol
hydrogen_mass = 0.002016     # kg/mol
mole_fraction = 1.0e-4
heat_capacity_kb = 3.5       # hydrogen, per molecule, in Boltzmann constants
kb_ev = const.k / const.e


def rate_constant(temp):
    return prefactor * np.exp(-activation_ev / (kb_ev * temp))


volume = np.pi * radius**2 * length
pressure_pa = pressure_torr * const.torr
flow = (feed_slm * 1000 / 60 * const.atm / pressure_pa
        * temperature / const.zero_Celsius)
tau = volume / flow
speed = length / tau
k = rate_constant(temperature)
Da = k * tau
plug = np.exp(-Da)

# ---------- search over all distributions on a time grid ----------
grid = np.linspace(0, 20, 401)             # residence time / tau
survival = np.exp(-Da * grid)
constraints = np.vstack([np.ones_like(grid), grid])
best = linprog(survival, A_eq=constraints, b_eq=[1, 1], method="highs")
worst = linprog(-survival, A_eq=constraints, b_eq=[1, 1], method="highs")
assert best.success and worst.success
assert abs(best.fun - plug) < 1e-6
weight_at_mean = best.x[np.argmin(abs(grid - 1))]
assert weight_at_mean > 1 - 1e-5
largest = -worst.fun
bypass_formula = 1 - (1 - np.exp(-Da * grid[-1])) / grid[-1]
assert abs(largest - bypass_formula) < 1e-6
assert largest > 1 / (1 + Da)

# ---------- random networks of mixed cells with recirculation ----------
rng = np.random.default_rng(7)
network_results, balance_errors, mean_errors = [], [], []
for trial in range(20):
    cells = 5
    flows = np.zeros((cells + 1, cells + 1))     # node 0 is the outside
    cycles = [rng.permutation(cells + 1)]
    for extra in range(5):
        size = rng.integers(2, cells + 1)
        cycles.append(rng.permutation(cells + 1)[:size])
    for cycle in cycles:
        amount = rng.uniform(0.3, 1.0)
        for start, end in zip(cycle, np.roll(cycle, -1)):
            flows[start, end] += amount
    cell_volumes = rng.uniform(0.5, 1.5, cells)
    through = flows[0].sum()
    transfer = flows[1:, 1:].T / cell_volumes
    transfer -= np.diag(flows[1:].sum(axis=1) / cell_volumes)
    exit_rate = flows[1:, 0] / cell_volumes
    feed = flows[0, 1:] / through
    network_tau = cell_volumes.sum() / through
    network_k = Da / network_tau
    steady = exit_rate @ np.linalg.solve(
        network_k * np.eye(cells) - transfer, feed)
    eigenvalues, vectors = np.linalg.eig(transfer)
    amplitudes = (exit_rate @ vectors) * np.linalg.solve(
        vectors, feed.astype(complex))
    times = np.linspace(0, 35 / min(-eigenvalues.real), 40001)
    density = (np.exp(np.outer(times, eigenvalues)) @ amplitudes).real
    averaged = simpson(density * np.exp(-network_k * times), x=times)
    mean_time = simpson(density * times, x=times)
    balance_errors.append(abs(averaged - steady))
    mean_errors.append(abs(mean_time / network_tau - 1))
    network_results.append(steady)
assert max(balance_errors) < 1e-5
assert max(mean_errors) < 1e-5
assert min(network_results) > plug

# ---------- standard reactors ----------


def tanks(number):
    return (1 + Da / number) ** (-number)


for number in (1, 4, 10):
    direct = quad(lambda x: gamma.pdf(x, number, scale=1 / number)
                  * np.exp(-Da * x), 0, np.inf)[0]
    assert abs(direct - tanks(number)) < 1e-7
laminar = 2 * expn(3, Da / 2)
stream_average = quad(lambda s: 4 * s * (1 - s**2)
                      * np.exp(-Da / (2 * (1 - s**2))), 0, 1)[0]
assert abs(laminar - stream_average) < 1e-7
narrow_ratio = (tanks(1000) - plug) / (plug * Da**2 / 2000)
assert abs(narrow_ratio - 1) < 0.01
tank_volume_ratio = brentq(lambda x: 1 / (1 + x * Da) - plug, 1, 50)
laminar_volume_ratio = brentq(
    lambda x: 2 * expn(3, x * Da / 2) - plug, 1, 50)

# ---------- tube with Poiseuille flow, diffusion and optional wall loss ----
nz, nr = 300, 24
dz, dr = length / nz, radius / nr
edges = np.linspace(0, radius, nr + 1)
ring_area = np.pi * np.diff(edges**2)
scaled = edges / radius
ring_flow = flow * np.diff(2 * scaled**2 - scaled**4)


def tube(decay, diffusion, wall_speed=0.0):
    """Steady field and flow-averaged outlet value for unit feed value."""
    centre = np.zeros(nz)
    centre[0] = centre[-1] = 0.5
    convection = diags([-0.5 * np.ones(nz - 1), centre,
                        0.5 * np.ones(nz - 1)], [-1, 0, 1])
    diagonal = 2 * np.ones(nz)
    diagonal[0] = diagonal[-1] = 1
    axial = diags([-np.ones(nz - 1), diagonal, -np.ones(nz - 1)], [-1, 0, 1])
    link = 2 * np.pi * edges[1:-1] * diffusion / dr
    radial_diagonal = np.append(link, 0) + np.append(0, link)
    if wall_speed > 0:
        resistance = 1 / wall_speed + dr / (2 * diffusion)
        radial_diagonal[-1] += 2 * np.pi * radius / resistance
    radial = diags([-link, radial_diagonal, -link], [-1, 0, 1])
    sink = np.broadcast_to(decay, (nz, nr)) * ring_area * dz
    matrix = (kron(convection, diags(ring_flow))
              + kron(axial, diags(ring_area * diffusion / dz))
              + kron(identity(nz), radial * dz) + diags(sink.ravel()))
    source = np.zeros((nz, nr))
    source[0] = ring_flow
    field = spsolve(matrix.tocsc(), source.ravel()).reshape(nz, nr)
    return field, ring_flow @ field[-1] / flow


mixed_limit = tube(k, 1e7)[1]
still_limit = tube(k, 0.01)[1]
assert abs(mixed_limit - 1 / (1 + Da)) < 1e-3
assert abs(still_limit - laminar) < 5e-3
real_tube = tube(k, diffusivity)[1]
assert plug < real_tube < laminar
small = 0.01
log_small = np.log(tube(small / tau, diffusivity)[1])
assert abs(-log_small / small - 1) < 1e-3
relative_variance = 2 * (log_small + small) / small**2
narrow_estimate = plug * (1 + Da**2 * relative_variance / 2)
assert abs(narrow_estimate / real_tube - 1) < 0.03

# ---------- neglected effects ----------
thermal_speed = 100 * np.sqrt(8 * const.R * temperature
                              / (np.pi * precursor_mass))
wall_cases = {}
for probability in (1e-5, 1e-4, 1e-3, 1.0):
    wall_speed = probability * thermal_speed / 4 / (1 - probability / 2)
    wall_cases[probability] = tube(k, diffusivity, wall_speed)[1]
assert wall_cases[1e-5] < real_tube
assert wall_cases[1e-3] < plug
coldness = tube(0.0, heat_diffusivity, 1e9)[0]
gas_temperature = temperature - (temperature - inlet_temperature) * coldness
heated_tube = tube(rate_constant(gas_temperature), diffusivity)[1]
assert heated_tube > real_tube
axis_cold = np.where(gas_temperature[:, 0] < temperature - 10)[0]
heat_length = (axis_cold[-1] + 1) * dz
plug_cooler = np.exp(-rate_constant(temperature - 10) * tau)
plug_hotter = np.exp(-rate_constant(temperature + 10) * tau)
cooling = mole_fraction * activation_ev / (heat_capacity_kb * kb_ev)
cooling_rate_change = 1 - rate_constant(temperature - cooling) / k
gas_density = pressure_pa * hydrogen_mass / (const.R * temperature)
reynolds = gas_density * (speed / 100) * (2 * radius / 100) / viscosity
assert reynolds < 2000

# Two equal streams at different temperatures, both staying tau/4.
short = tau / 4
short_plug = np.exp(-k * short)
spread_streams = 0.5 * sum(np.exp(-rate_constant(temperature + shift) * short)
                           for shift in (-20, 20))
assert spread_streams < short_plug

# ---------- output ----------
print(f"temperature {temperature:.0f} K, pressure {pressure_torr:.0f} Torr")
print(f"feed {feed_slm:.1f} slm; radius {radius:.0f} cm, length {length:.0f} cm")
print(f"prefactor {prefactor:.1e} 1/s, activation energy {activation_ev} eV")
print(f"precursor diffusivity {diffusivity:.0f} cm2/s")
print(f"heat diffusivity {heat_diffusivity:.0f} cm2/s")
print(f"hydrogen viscosity {viscosity:.1e} Pa s")
print(f"precursor molar mass {precursor_mass*1000:.1f} g/mol")
print(f"reactor volume {volume:.1f} cm3")
print(f"flow at reactor conditions {flow:.1f} cm3/s")
print(f"mean residence time {tau:.4f} s")
print(f"mean gas speed {speed:.1f} cm/s, Reynolds number {reynolds:.1f}")
print(f"rate constant {k:.3f} 1/s")
print(f"k tau {Da:.4f} (no unit)")
print("UNREACTED FRACTIONS (no unit)")
print(f"plug flow {plug:.4f}")
print(f"smallest found by linear programming {best.fun:.4f}")
print(f"its weight at the mean time {weight_at_mean:.4f}")
print(f"largest found, times up to {grid[-1]:.0f} tau: {largest:.4f}")
print(f"one stirred tank {tanks(1):.4f}")
print(f"four tanks {tanks(4):.4f}, ten tanks {tanks(10):.4f}")
print(f"ten tanks, narrow-spread estimate {plug*(1+Da**2/20):.4f}")
print(f"laminar tube without diffusion {laminar:.4f}")
print(f"laminar tube with diffusion {real_tube:.4f}")
print(f"its variance / tau^2 {relative_variance:.4f}")
print(f"its narrow-spread estimate {narrow_estimate:.4f}")
print(f"20 random networks: {min(network_results):.4f} to "
      f"{max(network_results):.4f}")
print(f"networks, largest balance mismatch {max(balance_errors):.1e}")
print(f"networks, largest relative mean mismatch {max(mean_errors):.1e}")
print("VOLUME NEEDED / PLUG-FLOW VOLUME, SAME UNREACTED FRACTION")
print(f"stirred tank {tank_volume_ratio:.3f}")
print(f"laminar tube without diffusion {laminar_volume_ratio:.3f}")
print("NEGLECTED EFFECTS")
print(f"radial diffusion time R^2/D {radius**2/diffusivity:.3f} s")
print(f"precursor thermal speed {thermal_speed/100:.0f} m/s")
for probability, result in wall_cases.items():
    print(f"wall reaction probability {probability:.0e}: unreacted {result:.3g}")
print(f"feed gas at {inlet_temperature:.0f} K: unreacted {heated_tube:.4f}")
print(f"axis within 10 K of wall after {heat_length:.1f} cm")
print(f"plug flow, tau fixed, 10 K cooler {plug_cooler:.4f}, 10 K hotter {plug_hotter:.4f}")
print(f"plug flow, k halved {np.exp(-Da/2):.4f}, doubled {np.exp(-2*Da):.4f}")
print(f"precursor mole fraction {mole_fraction:.1e}")
print(f"reaction cooling, full conversion, no wall heat {cooling:.2f} K")
print(f"resulting drop of k {100*cooling_rate_change:.1f} percent")
print(f"volume rise, one extra molecule each {100*mole_fraction:.2f} percent")
print("TEMPERATURE SPREAD, RESIDENCE TIME tau/4")
print(f"uniform {temperature:.0f} K: unreacted {short_plug:.4f}")
print(f"equal streams 20 K below and above: unreacted {spread_streams:.4f}")
print("no test failed")
```

Output:

```
temperature 900 K, pressure 76 Torr
feed 2.0 slm; radius 2 cm, length 20 cm
prefactor 3.0e+15 1/s, activation energy 2.6 eV
precursor diffusivity 25 cm2/s
heat diffusivity 100 cm2/s
hydrogen viscosity 2.0e-05 Pa s
precursor molar mass 114.8 g/mol
reactor volume 251.3 cm3
flow at reactor conditions 1098.3 cm3/s
mean residence time 0.2288 s
mean gas speed 87.4 cm/s, Reynolds number 4.8
rate constant 8.275 1/s
k tau 1.8936 (no unit)
UNREACTED FRACTIONS (no unit)
plug flow 0.1505
smallest found by linear programming 0.1505
its weight at the mean time 1.0000
largest found, times up to 20 tau: 0.9500
one stirred tank 0.3456
four tanks 0.2122, ten tanks 0.1766
ten tanks, narrow-spread estimate 0.1775
laminar tube without diffusion 0.2358
laminar tube with diffusion 0.1651
its variance / tau^2 0.0563
its narrow-spread estimate 0.1657
20 random networks: 0.2853 to 0.4113
networks, largest balance mismatch 3.0e-11
networks, largest relative mean mismatch 4.2e-12
VOLUME NEEDED / PLUG-FLOW VOLUME, SAME UNREACTED FRACTION
stirred tank 2.980
laminar tube without diffusion 1.355
NEGLECTED EFFECTS
radial diffusion time R^2/D 0.160 s
precursor thermal speed 407 m/s
wall reaction probability 1e-05: unreacted 0.162
wall reaction probability 1e-04: unreacted 0.137
wall reaction probability 1e-03: unreacted 0.042
wall reaction probability 1e+00: unreacted 0.00188
feed gas at 300 K: unreacted 0.2272
axis within 10 K of wall after 5.9 cm
plug flow, tau fixed, 10 K cooler 0.2727, 10 K hotter 0.0648
plug flow, k halved 0.3880, doubled 0.0227
precursor mole fraction 1.0e-04
reaction cooling, full conversion, no wall heat 0.86 K
resulting drop of k 3.2 percent
volume rise, one extra molecule each 0.01 percent
TEMPERATURE SPREAD, RESIDENCE TIME tau/4
uniform 900 K: unreacted 0.6229
equal streams 20 K below and above: unreacted 0.5883
no test failed
```
